# How far a wafer overshoots after the annealing lamps switch off: a numerical check

```python
"""
Wafer temperature overshoot after lamp switch-off in rapid thermal annealing.

Result under test:
    overshoot = tau * (R - C*ln(1 + R/C)),  reached at  tau*ln(1 + R/C)
R   : NET heating rate of the wafer at switch-off (K/s)
C   : cooling rate that the losses alone would cause, held constant (K/s)
tau : decay time of the absorbed lamp flux (s)
The closed formulas are compared with numerical integration of heat balances.
Further calculations size effects that the simple model neglects.
"""
import numpy as np
from scipy.constants import Stefan_Boltzmann, zero_Celsius
from scipy.integrate import solve_ivp


def overshoot_formula(R, C, tau):
    return tau * (R - C * np.log1p(R / C))


def numerical_peak(slope, tau, extra_state=None):
    """Integrate from zero rise until the temperature slope vanishes.

    slope(t, y) returns the derivatives; y[0] is the temperature rise.
    """
    start = [0.0] if extra_state is None else [0.0, extra_state]

    def slope_zero(t, y):
        return slope(t, y)[0]

    slope_zero.terminal = True
    slope_zero.direction = -1
    run = solve_ivp(slope, (0.0, 40 * tau), start, method="DOP853",
                    events=slope_zero, rtol=1e-10, atol=1e-11)
    assert run.status == 1, "no temperature maximum found"
    return run.t_events[0][0], run.y_events[0][0][0]


def constant_loss_peak(R, C, tau):
    heat_capacity = 1700.0                       # J/(m2 K), cancels
    loss_flux = heat_capacity * C
    lamp_flux = heat_capacity * R + loss_flux    # balance at switch-off

    def slope(t, y):
        return [(lamp_flux * np.exp(-t / tau) - loss_flux) / heat_capacity]

    return numerical_peak(slope, tau)


# ---- main result over a range of parameters, and its limits ----
worst = 0.0
for R, C, tau in [(250, 90, 0.15), (50, 120, 0.3), (400, 20, 0.05),
                  (10, 10, 1.0), (150, 75, 0.5)]:
    t_num, rise_num = constant_loss_peak(R, C, tau)
    exact = overshoot_formula(R, C, tau)
    worst = max(worst, abs(rise_num / exact - 1))
    assert abs(t_num / (tau * np.log1p(R / C)) - 1) < 1e-6
assert worst < 1e-7
weak = constant_loss_peak(1.0, 100.0, 0.2)[1]
assert abs(weak / (0.2 * 1.0**2 / (2 * 100.0)) - 1) < 0.01
strong = constant_loss_peak(1000.0, 0.1, 0.2)[1]
assert abs(strong / (0.2 * 1000.0) - 1) < 0.002

# ---- silicon spike anneal, rough typical parameters ----
thickness = 775e-6          # m
density = 2330.0            # kg/m3
specific_heat = 950.0       # J/(kg K), near the anneal temperature
conductivity = 25.0         # W/(m K), near the anneal temperature
emis_lit, emis_far = 0.7, 0.3
T0 = 1300.0                 # K
T_wall = 300.0              # K
R = 250.0                   # K/s
tau = 0.15                  # s
areal_heat = density * specific_heat * thickness
loss_flux = (emis_lit + emis_far) * Stefan_Boltzmann * T0**4
C = loss_flux / areal_heat
A = R + C                   # lamp contribution at switch-off, K/s
L = np.log1p(R / C)
t_peak = tau * L
D = overshoot_formula(R, C, tau)
t_num, D_num = constant_loss_peak(R, C, tau)
assert abs(D_num - D) < 1e-6 and abs(t_num - t_peak) < 1e-6

# Temperature curve, and numerical check that the stationary point is the maximum
times = np.linspace(0.0, 0.6, 601)
curve = solve_ivp(lambda t, y: [A * np.exp(-t / tau) - C], (0, 0.6), [0.0],
                  t_eval=times, rtol=1e-10, atol=1e-11).y[0]
closed_curve = tau * A * (1 - np.exp(-times / tau)) - C * times
assert np.max(np.abs(curve - closed_curve)) < 1e-5
assert curve.max() <= D + 1e-5 and D - curve.max() < 1e-2

# Sensitivities from finite differences of numerical peaks
sens_R = tau * R / A
sens_C = -tau * (L - R / A)
fd_R = (constant_loss_peak(R + 1, C, tau)[1]
        - constant_loss_peak(R - 1, C, tau)[1]) / 2
fd_C = (constant_loss_peak(R, C + 1, tau)[1]
        - constant_loss_peak(R, C - 1, tau)[1]) / 2
assert abs(fd_R / sens_R - 1) < 1e-3
assert abs(fd_C / sens_C - 1) < 1e-3

# Gross reading: the lamp contribution alone is 250 K/s
G = R
D_gross = tau * (G - C - C * np.log(G / C))
gross_num = numerical_peak(
    lambda t, y: [G * np.exp(-t / tau) - C], tau)[1]
assert abs(gross_num - D_gross) < 1e-6

# ---- loss growing as the fourth power of temperature ----
t_rad, D_rad = numerical_peak(
    lambda t, y: [A * np.exp(-t / tau) - C * (1 + y[0] / T0)**4], tau)
drop_first_order = 4 * C / T0 * tau**2 * (A * L - R - C * L**2 / 2)
assert D_rad < D
assert abs((D - D_rad) / drop_first_order - 1) < 0.10  # second-order terms

# ---- filament that cools by radiation ----


def filament_formula(tau_start):
    t = 4 * tau_start / 3 * ((A / C)**0.75 - 1)
    return t, 4 * tau_start * A * (1 - (A / C)**-0.25) - C * t


def filament_numerical(tau_start):
    # y[1] is filament temperature relative to its value at switch-off
    return numerical_peak(
        lambda t, y: [A * y[1]**4 - C, -y[1]**4 / (4 * tau_start)],
        tau_start, extra_state=1.0)


t_fil, D_fil = filament_formula(tau)
e_time_ratio = 4 / 3 * (np.exp(0.75) - 1)
t_fil_e, D_fil_e = filament_formula(tau / e_time_ratio)
for tau_start, expected in [(tau, (t_fil, D_fil)),
                            (tau / e_time_ratio, (t_fil_e, D_fil_e))]:
    found = filament_numerical(tau_start)
    assert np.allclose(found, expected, rtol=1e-6)
# The second case must have fallen to 1/e at the time tau
fil_end = solve_ivp(lambda t, y: -y**4 * e_time_ratio / (4 * tau),
                    (0, tau), [1.0], rtol=1e-10, atol=1e-12).y[0, -1]
assert abs(fil_end**4 - np.exp(-1)) < 1e-7

# ---- conduction through the thickness, lamp on one face ----
diffusivity = conductivity / (density * specific_heat)
diffusion_time = thickness**2 / (np.pi**2 * diffusivity)
n = 41
dz = thickness / (n - 1)
matrix = (np.diag(-2 * np.ones(n)) + np.diag(np.ones(n - 1), 1)
          + np.diag(np.ones(n - 1), -1))
matrix[0, 1] = matrix[-1, -2] = 2.0
matrix *= diffusivity / dz**2
surface_factor = 2 / (density * specific_heat * dz)
loss_lit = emis_lit * Stefan_Boltzmann * T0**4
loss_far = emis_far * Stefan_Boltzmann * T0**4
lamp_flux = areal_heat * A


def slab_slope(t, temp, decaying):
    flux = lamp_flux * (np.exp(-t / tau) if decaying else 1.0)
    rate = matrix @ temp
    rate[0] += surface_factor * (flux - loss_lit)
    rate[-1] -= surface_factor * loss_far
    return rate


options = dict(method="BDF", jac=matrix, rtol=1e-7, atol=1e-7)
ramp = solve_ivp(lambda t, y: slab_slope(t, y, False), (0, 0.1),
                 np.zeros(n), **options)
at_off = ramp.y[:, -1]
slab = solve_ivp(lambda t, y: slab_slope(t, y, True), (0, 3 * tau),
                 at_off, dense_output=True, **options)
rise_at_peak = slab.sol(t_peak) - at_off
weights = np.ones(n)
weights[0] = weights[-1] = 0.5
mean_rise = weights @ rise_at_peak / weights.sum()
shift_lit = -R * thickness**2 / (3 * diffusivity)
shift_far = R * thickness**2 / (6 * diffusivity)
assert abs(mean_rise - D) < 2e-3
# The tolerance allows for the finite diffusion time compared with tau
assert abs((rise_at_peak[0] - D) / shift_lit - 1) < 0.03
assert abs((rise_at_peak[-1] - D) / shift_far - 1) < 0.03
slab_curve = slab.sol(np.linspace(0, 3 * tau, 3001)) - at_off[:, None]
lit_max, far_max = slab_curve[0].max(), slab_curve[-1].max()

# ---- heat capacity growing with temperature ----
heat_growth = 2e-4          # 1/K, rough relative growth
D_heat = numerical_peak(
    lambda t, y: [(A * np.exp(-t / tau) - C) / (1 + heat_growth * y[0])],
    tau)[1]
assert abs((D - D_heat) / (heat_growth * D**2 / 2) - 1) < 0.05
wall_share = (T_wall / T0)**4

# ---- output ----
print(f"largest relative error, five parameter sets: {worst:.1e}")
print(f"wafer thickness: {thickness*1e6:.0f} um")
print(f"density: {density:.0f} kg/m3")
print(f"specific heat: {specific_heat:.0f} J/(kg K)")
print(f"thermal conductivity: {conductivity:.0f} W/(m K)")
print(f"emissivities, lit and far face: {emis_lit:.1f}, {emis_far:.1f}")
print(f"switch-off temperature T0: {T0:.0f} K")
print(f"net heating rate R: {R:.0f} K/s")
print(f"lamp decay time tau: {tau:.2f} s")
print(f"heat capacity per area: {areal_heat:.1f} J/(m2 K)")
print(f"radiated flux, both faces: {loss_flux/1e4:.2f} W/cm2")
print(f"loss rate C: {C:.2f} K/s")
print(f"lamp contribution R+C: {A:.2f} K/s")
print(f"ratio R/C: {R/C:.3f}")
print(f"ln(1+R/C): {L:.4f}")
print(f"time of peak: {t_peak:.4f} s")
print(f"lamp tail supplies tau*R: {tau*R:.2f} K")
print(f"losses remove C*t_peak: {C*t_peak:.2f} K")
print(f"overshoot, formula: {D:.3f} K")
print(f"overshoot, numerical integration: {D_num:.3f} K")
print(f"peak temperature: {T0+D:.1f} K = {T0+D-zero_Celsius:.1f} deg C")
for t in (0.05, 0.10, 0.20, 0.30, 0.40):
    print(f"rise at {t:.2f} s: {curve[int(round(t*1000))]:.2f} K")
print(f"dD/dR: {sens_R:.4f} K per K/s")
print(f"dD/dC: {sens_C:.4f} K per K/s")
print(f"dD/dtau: {D/tau/1000:.4f} K per ms")
print(f"overshoot if 250 K/s were the gross rate: {D_gross:.2f} K")
print(f"overshoot with T^4 loss: {D_rad:.3f} K")
print(f"drop from T^4 loss, numerical: {D-D_rad:.3f} K")
print(f"drop from T^4 loss, first order: {drop_first_order:.3f} K")
print(f"time of peak with T^4 loss: {t_rad:.4f} s")
print(f"filament, initial slope matched, overshoot: {D_fil:.2f} K")
print(f"filament, initial slope matched, peak time: {t_fil:.4f} s")
print(f"filament 1/e time over initial-slope time: {e_time_ratio:.4f}")
print(f"filament, 1/e time matched, overshoot: {D_fil_e:.2f} K")
print(f"filament, 1/e time matched, peak time: {t_fil_e:.4f} s")
print(f"thermal diffusivity: {diffusivity*1e4:.4f} cm2/s")
print(f"slowest diffusion time: {diffusion_time*1e3:.2f} ms")
print(f"lit-face shift at t_peak, formula: {shift_lit:.2f} K")
print(f"lit-face shift at t_peak, slab: {rise_at_peak[0]-D:.2f} K")
print(f"far-face shift at t_peak, formula: {shift_far:.2f} K")
print(f"far-face shift at t_peak, slab: {rise_at_peak[-1]-D:.2f} K")
print(f"largest rise of lit face, slab: {lit_max:.2f} K")
print(f"largest rise of far face, slab: {far_max:.2f} K")
print(f"front-to-back difference at switch-off: {at_off[0]-at_off[-1]:.2f} K")
print(f"assumed heat-capacity growth: {heat_growth:.1e} 1/K")
print(f"drop from heat-capacity growth: {D-D_heat:.3f} K")
print(f"wall radiation at {T_wall:.0f} K over loss: {100*wall_share:.2f} %")
print("done: every assertion held")
```

Running it gives:

```
largest relative error, five parameter sets: 1.0e-11
wafer thickness: 775 um
density: 2330 kg/m3
specific heat: 950 J/(kg K)
thermal conductivity: 25 W/(m K)
emissivities, lit and far face: 0.7, 0.3
switch-off temperature T0: 1300 K
net heating rate R: 250 K/s
lamp decay time tau: 0.15 s
heat capacity per area: 1715.5 J/(m2 K)
radiated flux, both faces: 16.20 W/cm2
loss rate C: 94.41 K/s
lamp contribution R+C: 344.41 K/s
ratio R/C: 2.648
ln(1+R/C): 1.2942
time of peak: 0.1941 s
lamp tail supplies tau*R: 37.50 K
losses remove C*t_peak: 18.33 K
overshoot, formula: 19.173 K
overshoot, numerical integration: 19.173 K
peak temperature: 1319.2 K = 1046.0 deg C
rise at 0.05 s: 9.92 K
rise at 0.10 s: 15.70 K
rise at 0.20 s: 19.16 K
rise at 0.30 s: 16.35 K
rise at 0.40 s: 10.31 K
dD/dR: 0.1089 K per K/s
dD/dC: -0.0852 K per K/s
dD/dtau: 0.1278 K per ms
overshoot if 250 K/s were the gross rate: 9.55 K
overshoot with T^4 loss: 18.437 K
drop from T^4 loss, numerical: 0.736 K
drop from T^4 loss, first order: 0.763 K
time of peak with T^4 loss: 0.1857 s
filament, initial slope matched, overshoot: 26.16 K
filament, initial slope matched, peak time: 0.3279 s
filament 1/e time over initial-slope time: 1.4893
filament, 1/e time matched, overshoot: 17.57 K
filament, 1/e time matched, peak time: 0.2202 s
thermal diffusivity: 0.1129 cm2/s
slowest diffusion time: 5.39 ms
lit-face shift at t_peak, formula: -4.43 K
lit-face shift at t_peak, slab: -4.39 K
far-face shift at t_peak, formula: 2.22 K
far-face shift at t_peak, slab: 2.18 K
largest rise of lit face, slab: 14.90 K
largest rise of far face, slab: 21.38 K
front-to-back difference at switch-off: 8.15 K
assumed heat-capacity growth: 2.0e-04 1/K
drop from heat-capacity growth: 0.037 K
wall radiation at 300 K over loss: 0.28 %
done: every assertion held
```
